# Why depleted n-type electrodes show a 59 mV Tafel slope: a program that tests the result

```python
# Result under test: for conduction-band electron transfer at an ideal depleted
# n-type electrode, j_c = q*k_et*c_ox*n_s and n_s = N_d*exp(-q*V/kT), so the
# cathodic partial current has a slope of magnitude kT*ln(10)/q per decade.
# V: band bending (electrode potential minus flat-band potential), volts
# n_s: surface electron density; N_d: donor density; c_ox: acceptor density
# k_et: rate constant per surface electron and acceptor, cm^4/s
# delta: surface band edge minus redox level, eV; lam: reorganization energy, eV
# Lengths are in cm, except in the Poisson and transport equations, where the
# unit is the Debye length. Energies inside the integrals are in units of kT.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
T = 298.15
VT = const.k * T / q
LN10 = np.log(10)
ideal = 1000 * VT * LN10
N_d = 1e16
eps_r = 10.0
eps = eps_r * const.epsilon_0 / 100      # F/cm
mass_ratio = 1.0
delta = 0.7
lam = 1.2
k_0 = 1e-17                            # cm^4/s, activationless rate constant
conc = 0.01                            # mol/L, both redox forms
c_ox = conc * const.N_A / 1000         # cm^-3
mobility = 100.0                       # cm^2/(V s)
C_H = 10e-6                            # F/cm^2
L = lam / VT

# Quadrature over band energy u = s^2 above the band edge
nodes, weights = np.polynomial.legendre.leggauss(400)
s = 4.5 * (nodes + 1)
u = s**2
root_weight = 4.5 * weights * 2 * s * s     # sqrt(u) du
mass = mass_ratio * const.m_e
dos = (2 * mass * const.k * T / const.hbar**2)**1.5 / (2 * np.pi**2) * 1e-6


def w_ox(x):
    return np.exp(-(L - x)**2 / (4 * L))


def w_red(x):
    return np.exp(-(L + x)**2 / (4 * L))


def density(gap):
    """Electron density with the band edge gap*kT above the Fermi level."""
    return dos * np.sum(root_weight * expit(-(u + gap)))


def cathodic(gap, d):
    return q * c_ox * k_0 * dos * np.sum(
        root_weight * expit(-(u + gap)) * w_ox(d / VT + u))


def anodic(gap, d):
    return q * c_ox * k_0 * dos * np.sum(
        root_weight * expit(u + gap) * w_red(d / VT + u))


def bulk_gap(donors):
    return brentq(lambda g: np.log(density(g) / donors), -2, 40, xtol=1e-12)


# Effective density of states: formula against the integral
N_c = 2 * (2 * np.pi * mass * const.k * T / const.h**2)**1.5 * 1e-6
assert abs(density(20.0) * np.exp(20.0) / N_c - 1) < 1e-6

# Current from the full Fermi-Dirac integral against the derived laws
gap_b = bulk_gap(N_d)
bending = np.array([0.35, 0.30, 0.25, 0.20, 0.15])
n_s = np.array([density(gap_b + V / VT) for V in bending])
j_c = np.array([cathodic(gap_b + V / VT, delta) for V in bending])
k_et = j_c / (q * c_ox * n_s)
assert np.allclose(n_s, N_d * np.exp(-bending / VT), rtol=1e-3)
assert np.ptp(k_et) / k_et[0] < 1e-4
fit_slope = -1000 / np.polyfit(bending, np.log10(j_c), 1)[0]
assert abs(fit_slope / ideal - 1) < 1e-4
a0 = (lam - delta) / (2 * lam)
k_closed = k_0 * np.exp(-(lam - delta)**2 / (4 * lam * VT)) * (1 - a0)**-1.5
assert abs(k_closed / k_et[0] - 1) < 0.06    # curvature of the Gaussian dropped

# Equilibrium, constant reverse current and net current
V_eq = delta - gap_b * VT
j_0 = cathodic(gap_b + V_eq / VT, delta)
j_a = np.array([anodic(gap_b + V / VT, delta) for V in bending])
assert np.allclose(j_a, j_0, rtol=1e-4)


def net(eta):
    g = gap_b + (V_eq + eta) / VT
    return anodic(g, delta) - cathodic(g, delta)


for eta in (-0.2, -0.05, 0.05):
    assert abs(net(eta) / (j_0 * (1 - np.exp(-eta / VT))) - 1) < 1e-4


def net_slope(eta, h=1e-4):
    return 1000 * 2 * h * LN10 / np.log(net(eta - h) / net(eta + h))


assert abs(net_slope(-0.2) / ideal - 1) < 2e-3
assert net_slope(-0.05) < 0.9 * ideal

# Poisson equation solved numerically, then electron drift and diffusion
V_ref = 0.20
v_s = V_ref / VT
width = np.sqrt(2 * v_s)
t_end = width + 12
mesh = np.linspace(0, t_end, 400)
inside = np.clip(1 - mesh / width, 0, None)
guess = np.vstack([v_s * inside**2, -2 * v_s / width * inside])
poisson = solve_bvp(lambda t, y: np.vstack([y[1], -np.expm1(-y[0])]),
                    lambda a, b: np.array([a[0] - v_s, b[0]]),
                    mesh, guess, tol=1e-7, max_nodes=20000)
assert poisson.success


def field(v):
    return np.sqrt(2 * (v + np.expm1(-v)))


assert abs(-poisson.sol(0)[1] / field(v_s) - 1) < 1e-5
L_D = np.sqrt(eps * VT / (q * N_d))
D_n = mobility * VT
fine = np.linspace(0, t_end, 20001)
barrier = trapezoid(np.exp(poisson.sol(fine)[0] - v_s), fine)
v_D = D_n / (L_D * barrier)
surface_field = field(v_s) * VT / L_D
assert abs(v_D / (mobility * surface_field) - 1) < 0.15
S = k_et[3] * c_ox


def transported_density(velocity):
    """Surface density when electrons are consumed at this velocity."""
    source = velocity * L_D / D_n
    run = solve_ivp(lambda t, y: [source - y[0] * poisson.sol(t)[1]],
                    (0, t_end), [1.0], rtol=1e-8, atol=1e-10)
    assert run.success
    return N_d / run.y[0, -1]


fast = 1e6
n_slow = transported_density(S)
n_fast = transported_density(fast)
for velocity, value in ((S, n_slow), (fast, n_fast)):
    law = N_d * np.exp(-v_s) / (1 + velocity / v_D)
    assert abs(value / law - 1) < 1e-3
assert S / v_D < 1e-3 and n_fast < 0.8 * n_slow

# Diffusion limit in the solution
D_ox, layer = 1e-5, 5e-3                # cm^2/s, cm
j_lim = q * D_ox * c_ox / layer
assert j_c[3] < 0.02 * j_lim


# Transfer coefficient of k_et when the band edge moves against the redox level
def alpha(d, h=1e-4):
    g = gap_b + v_s
    return VT * np.log(cathodic(g, d + h) / cathodic(g, d - h)) / (2 * h)


alpha_0 = alpha(delta)
alpha_closed = a0 - 1.5 * VT / (2 * lam * (1 - a0))
assert abs(alpha_0 / alpha_closed - 1) < 0.05
frozen_slope = ideal / alpha_0
h = 0.01
ratio_frozen = (cathodic(gap_b + v_s, delta + h)
                / cathodic(gap_b + v_s, delta - h))
assert abs(1000 * 2 * h / np.log10(ratio_frozen) / frozen_slope - 1) < 0.01

# Metal with constant density of states
x = np.linspace(-80, 150, 23001)


def metal_slope(eta, dx=0.01):
    def rate(shift):
        return trapezoid(expit(shift - x) * w_ox(x), x)
    f = -eta / VT
    return ideal * 2 * dx / np.log(rate(f + dx) / rate(f - dx))


metal_eq, metal_far = metal_slope(0.0), metal_slope(-0.2)
assert abs(metal_eq / (2 * ideal) - 1) < 1e-4


# Potential shared between space charge and Helmholtz layer
def shared(donors, V=0.25, dV=1e-4):
    g = bulk_gap(donors)
    debye = np.sqrt(eps * VT / (q * donors))

    def state(Vsc):
        V_H = eps * field(Vsc / VT) * VT / debye / C_H
        return Vsc + V_H, np.log(cathodic(g + Vsc / VT, delta - V_H)), V_H
    E1, y1, _ = state(V - dV)
    E2, y2, _ = state(V + dV)
    direct = 1000 * LN10 * (E2 - E1) / (y1 - y2)
    C_sc = np.sqrt(q * eps * donors / (2 * (V - VT)))
    gamma = C_sc / (C_sc + C_H)
    law = ideal / (1 - (1 - alpha(delta - state(V)[2])) * gamma)
    assert abs(direct / law - 1) < 1e-3
    return C_sc, gamma, direct


light, heavy = shared(N_d), shared(1e18)
assert heavy[2] > light[2] > ideal

print(f"Temperature: {T:.2f} K")
print(f"Thermal voltage kT/q: {1000*VT:.3f} mV")
print(f"Ideal slope kT ln10/q: {ideal:.2f} mV/decade")
print(f"Donor density: {N_d:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Effective mass / electron mass: {mass_ratio:.1f}")
print(f"Effective density of states: {N_c:.3e} cm^-3")
print(f"Band edge above redox level, delta: {delta:.2f} eV")
print(f"Reorganization energy: {lam:.2f} eV")
print(f"Activationless rate constant k_0: {k_0:.1e} cm^4/s")
print(f"Concentration of each redox form: {conc:.3f} mol/L")
print(f"Acceptor number density: {c_ox:.3e} cm^-3")
print(f"Bulk band edge above Fermi level: {gap_b*VT:.4f} eV")
print(f"Band bending at equilibrium: {V_eq:.4f} V")
print(f"Exchange current density j_0: {j_0:.3e} A/cm^2")
print("V (V) | n_s (cm^-3) | k_et (cm^4/s) | j_c (A/cm^2)")
for row in zip(bending, n_s, k_et, j_c):
    print("{:.2f} | {:.3e} | {:.4e} | {:.3e}".format(*row))
print(f"Fitted slope of j_c: {fit_slope:.2f} mV/decade")
print(f"Closed estimate of k_et: {k_closed:.3e} cm^4/s")
print(f"Net-current slope at eta = -0.05 V: {net_slope(-0.05):.2f} mV/decade")
print(f"Net-current slope at eta = -0.20 V: {net_slope(-0.2):.2f} mV/decade")
print(f"Debye length: {L_D*1e7:.2f} nm")
print(f"Electron mobility: {mobility:.0f} cm^2/(V s)")
print(f"Surface field at V = {V_ref:.2f} V: {surface_field:.3e} V/cm")
print(f"Mobility times surface field: {mobility*surface_field:.3e} cm/s")
print(f"Transport velocity v_D over the simulated depth: {v_D:.3e} cm/s")
print(f"Transfer velocity S = k_et c_ox: {S:.3f} cm/s")
print(f"Ratio S/v_D: {S/v_D:.2e}")
print(f"n_s from drift-diffusion, actual S: {n_slow:.3e} cm^-3")
print(f"n_s from drift-diffusion, S = {fast:.0e} cm/s: {n_fast:.3e} cm^-3")
print(f"Solution diffusion coefficient: {D_ox:.1e} cm^2/s")
print(f"Diffusion layer thickness: {layer*1e4:.0f} um")
print(f"Solution diffusion-limited current: {j_lim:.3e} A/cm^2")
print(f"j_c at V = {V_ref:.2f} V / diffusion limit: {j_c[3]/j_lim:.4f}")
print(f"Metal slope at equilibrium: {metal_eq:.2f} mV/decade")
print(f"Metal slope at eta = -0.20 V: {metal_far:.2f} mV/decade")
print(f"Transfer coefficient alpha of k_et: {alpha_0:.4f}")
print(f"Closed estimate of alpha: {alpha_closed:.4f}")
print(f"Local slope with frozen band bending: {frozen_slope:.1f} mV/decade")
print(f"Helmholtz capacitance: {C_H*1e6:.1f} uF/cm^2")
print("Shared potential drop at space-charge bending 0.25 V:")
for donors, item in ((N_d, light), (1e18, heavy)):
    print(f"N_d = {donors:.0e} cm^-3: C_sc = {item[0]*1e6:.4f} uF/cm^2, "
          f"gamma = {item[1]:.5f}, slope = {item[2]:.2f} mV/decade")
print("all assertions hold")
```

Printed output:

```
Temperature: 298.15 K
Thermal voltage kT/q: 25.693 mV
Ideal slope kT ln10/q: 59.16 mV/decade
Donor density: 1.0e+16 cm^-3
Relative permittivity: 10
Effective mass / electron mass: 1.0
Effective density of states: 2.486e+19 cm^-3
Band edge above redox level, delta: 0.70 eV
Reorganization energy: 1.20 eV
Activationless rate constant k_0: 1.0e-17 cm^4/s
Concentration of each redox form: 0.010 mol/L
Acceptor number density: 6.022e+18 cm^-3
Bulk band edge above Fermi level: 0.2009 eV
Band bending at equilibrium: 0.4991 V
Exchange current density j_0: 6.399e-11 A/cm^2
V (V) | n_s (cm^-3) | k_et (cm^4/s) | j_c (A/cm^2)
0.35 | 1.213e+10 | 1.8136e-18 | 2.122e-08
0.30 | 8.492e+10 | 1.8136e-18 | 1.486e-07
0.25 | 5.945e+11 | 1.8136e-18 | 1.040e-06
0.20 | 4.163e+12 | 1.8136e-18 | 7.284e-06
0.15 | 2.914e+13 | 1.8136e-18 | 5.100e-05
Fitted slope of j_c: 59.16 mV/decade
Closed estimate of k_et: 1.870e-18 cm^4/s
Net-current slope at eta = -0.05 V: 50.71 mV/decade
Net-current slope at eta = -0.20 V: 59.13 mV/decade
Debye length: 37.68 nm
Electron mobility: 100 cm^2/(V s)
Surface field at V = 0.20 V: 2.512e+04 V/cm
Mobility times surface field: 2.512e+06 cm/s
Transport velocity v_D over the simulated depth: 2.240e+06 cm/s
Transfer velocity S = k_et c_ox: 10.922 cm/s
Ratio S/v_D: 4.88e-06
n_s from drift-diffusion, actual S: 4.162e+12 cm^-3
n_s from drift-diffusion, S = 1e+06 cm/s: 2.877e+12 cm^-3
Solution diffusion coefficient: 1.0e-05 cm^2/s
Diffusion layer thickness: 50 um
Solution diffusion-limited current: 1.930e-03 A/cm^2
j_c at V = 0.20 V / diffusion limit: 0.0038
Metal slope at equilibrium: 118.32 mV/decade
Metal slope at eta = -0.20 V: 139.48 mV/decade
Transfer coefficient alpha of k_et: 0.1888
Closed estimate of alpha: 0.1880
Local slope with frozen band bending: 313.3 mV/decade
Helmholtz capacitance: 10.0 uF/cm^2
Shared potential drop at space-charge bending 0.25 V:
N_d = 1e+16 cm^-3: C_sc = 0.0562 uF/cm^2, gamma = 0.00559, slope = 59.43 mV/decade
N_d = 1e+18 cm^-3: C_sc = 0.5623 uF/cm^2, gamma = 0.05324, slope = 61.79 mV/decade
all assertions hold
```
